\section*{Source Transconductance Efficiency of a Saturated Long-Channel MOS Transistor}

\section*{Setting}

An n-channel MOS transistor has channel length $L$, width $W$ and a uniformly doped p-type body. The source, drain and gate voltages $V_S$, $V_D$ and $V_G$ are measured from the body. The current $I>0$ flows from drain to source, so electrons travel from the source at $x=0$ to the drain at $x=L$. The source transconductance and its efficiency are
\begin{equation}
g_{ms}=-\left.\frac{\partial I}{\partial V_S}\right|_{V_G,V_D},\qquad
\eta=\frac{g_{ms}U_T}{I}.
\end{equation}
The thermal voltage $U_T$ makes $\eta$ dimensionless: it is $g_{ms}/I$ in units of $1/U_T$. The aim is to find $\eta$ in saturation as a function of the current alone.

The algebra uses atomic units, in which the elementary charge is 1, so $U_T=k_BT$ and a number density equals the size of a charge density. Numbers are given in engineering units, with $N$ then a charge per area. The channel is long, so the potential varies slowly along $x$ compared with its variation in depth. The mobility $\mu$ is constant and the electrons are nondegenerate.

\section*{(a) Current in the channel}

\textbf{Question.} Let $N(x)>0$ be the electron density per area and $\psi(x)$ the surface potential relative to the deep body. Express $I$ through drift and diffusion, then through a single driving voltage.

\textbf{Solution.} Electrons drift towards higher potential, which gives a flux $\mu N\,d\psi/dx$ towards the drain. Diffusion adds $-D\,dN/dx$. In equilibrium the density follows $N\propto e^{\psi/U_T}$, so $dN/dx=(N/U_T)\,d\psi/dx$. The total flux must then vanish, which requires $D=\mu U_T$. Electrons moving towards the drain are a conventional current towards the source, hence
\begin{equation}
I=\mu W\left(N\frac{d\psi}{dx}-U_T\frac{dN}{dx}\right).
\label{dd}
\end{equation}
Out of equilibrium, define the quasi-Fermi voltage $V(x)$ by
\begin{equation}
N=N_0\,e^{(\psi-V)/U_T}.
\label{qf}
\end{equation}
Taking $N_0$ constant along the channel treats the electrons as a thin sheet of fixed effective thickness. The logarithm of (\ref{qf}), differentiated, gives $U_T\,dN/N=d\psi-dV$. Inserting $U_T\,dN=N\,d\psi-N\,dV$ in (\ref{dd}) leaves
\begin{equation}
I=\mu W N\frac{dV}{dx}.
\label{drive}
\end{equation}
The contacts fix $V(0)=V_S$ and $V(L)=V_D$.

\section*{(b) Charge and surface potential}

\textbf{Question.} Relate $N$ to $\psi$ at fixed gate voltage, and linearize the relation about the potential $\psi_P$ at which $N$ vanishes.

\textbf{Solution.} Let $\phi$ be the potential at some depth in the body, $N_A$ the acceptor density and $\varepsilon$ the permittivity of silicon. Below the electron sheet the charge density is $-N_A(1-e^{-\phi/U_T})$, from acceptors and holes. With $z$ the depth, Poisson's equation reads
\[
\varepsilon\frac{d^2\phi}{dz^2}=N_A\left(1-e^{-\phi/U_T}\right).
\]
Multiply by $d\phi/dz$ and integrate from the neutral body, where $\phi$ and the field vanish, up to the sheet:
\[
\frac{\varepsilon F^2}{2}=N_A\left(\psi-U_T+U_Te^{-\psi/U_T}\right)\simeq N_A(\psi-U_T).
\]
The exponential is dropped because $\psi\gg U_T$. By Gauss's law the depletion charge per area is
\[
N_B=\varepsilon F=\sqrt{2\varepsilon N_A(\psi-U_T)}=C\gamma\sqrt{\psi-U_T},\qquad
\gamma=\frac{\sqrt{2\varepsilon N_A}}{C},
\]
where $C$ is the oxide capacitance per area. Let $G$ be the gate voltage counted from flat band. It is shared between silicon and oxide, $G=\psi+(N+N_B)/C$, so
\begin{equation}
N=C\left(G-\psi-\gamma\sqrt{\psi-U_T}\right).
\label{charge}
\end{equation}
Setting $N=0$ defines $\psi_P$ through $G=\psi_P+\gamma\sqrt{\psi_P-U_T}$. The slope of (\ref{charge}) at that point is $-nC$, with
\begin{equation}
n=1+\frac{\gamma}{2\sqrt{\psi_P-U_T}}.
\label{n}
\end{equation}
The linearized relation is therefore
\begin{equation}
N=nC(\psi_P-\psi),\qquad dN=-nC\,d\psi .
\label{lin}
\end{equation}
Both $\psi_P$ and $n$ depend on the gate voltage and not on $V_S$, so they stay fixed when the source voltage is varied.

\section*{(c) Current from the end charges}

\textbf{Question.} Integrate the current along the channel. Find also how the local charge depends on $V$.

\textbf{Solution.} From (\ref{lin}), $d\psi=-dN/(nC)$, and (\ref{dd}) becomes
\[
I=-\mu W\left(\frac{N}{nC}+U_T\right)\frac{dN}{dx}.
\]
The two terms in the bracket are equal when $N=nCU_T$. Define $q=N/(2nCU_T)$ and $\xi=x/L$. Then $N/(nC)=2qU_T$ and $dN/dx=(2nCU_T/L)\,dq/d\xi$, so
\[
I=-\frac{2n\mu CU_T^2W}{L}\,(2q+1)\frac{dq}{d\xi}.
\]
The prefactor is the specific current, and the inversion coefficient $IC$ measures the current against it:
\begin{equation}
I_{\rm spec}=2n\mu CU_T^2\frac{W}{L},\qquad
IC=\frac{I}{I_{\rm spec}}=-(2q+1)\frac{dq}{d\xi}.
\label{spec}
\end{equation}
In steady state, without leakage, $IC$ is the same at every $\xi$. Integrating from 0 to 1 gives
\begin{equation}
IC=(q_S^2+q_S)-(q_D^2+q_D).
\label{ends}
\end{equation}
The quadratic terms come from drift and the linear terms from diffusion.

For the local charge, put $d\psi=-dN/(nC)$ into $dV=d\psi-U_T\,dN/N$ and divide by $U_T$. With $v=V/U_T$,
\begin{equation}
dv=-\left(2+\frac1q\right)dq,
\qquad 2q+\ln q=v_P-v .
\label{law}
\end{equation}
The integration constant $v_P$ depends on the gate voltage. It does not depend on $V_S$, because (\ref{qf}) and (\ref{lin}) contain $V$ only as the local variable.

\section*{(d) The efficiency}

\textbf{Question.} Find $g_{ms}$, and then $\eta$ in saturation. How does a finite drain voltage change the answer?

\textbf{Solution.} Integrating (\ref{drive}) over the channel gives
\begin{equation}
I=\frac{\mu W}{L}\int_{V_S}^{V_D}N(V)\,dV .
\label{integral}
\end{equation}
At fixed gate voltage $N$ is a function of $V$ alone, so $V_S$ enters only as the lower limit. Differentiating with respect to it gives $-N_S$, and the minus sign in the definition of $g_{ms}$ cancels this one:
\begin{equation}
g_{ms}=\frac{\mu W}{L}N_S=\frac{\mu W}{L}\,2nCU_Tq_S=\frac{I_{\rm spec}}{U_T}\,q_S .
\label{gms}
\end{equation}
Equation (\ref{ends}) leads to the same result. At fixed $q_D$, $dIC=(2q_S+1)\,dq_S$, while (\ref{law}) gives $(2q_S+1)\,dq_S=-q_S\,dv_S$.

Dividing (\ref{gms}) by $I=I_{\rm spec}IC$ and factoring (\ref{ends}) gives, for any drain voltage,
\begin{equation}
\eta=\frac{q_S}{(q_S-q_D)(1+q_S+q_D)} .
\label{general}
\end{equation}
Saturation means that $q_D^2+q_D$ is negligible beside $IC$. Then $IC=q_S^2+q_S$ and $\eta=1/(1+q_S)$. The quadratic equation $q_S^2+q_S-IC=0$ has one positive root,
\[
q_S=\frac{\sqrt{1+4IC}-1}{2},\qquad 1+q_S=\frac{1+\sqrt{1+4IC}}{2},
\]
and therefore
\begin{equation}
\boxed{\;\frac{g_{ms}U_T}{I}=\frac{2}{1+\sqrt{1+4\,IC}}\;}
\label{result}
\end{equation}
The coefficient 4 belongs to the definition of $I_{\rm spec}$ with its factor 2. Within the linearized model, the only further approximation is the neglect of the drain charge.

The approach to saturation is simplest in weak inversion, where $q\ll1$ and (\ref{law}) reduces to $q\propto e^{-v}$. Then $q_D/q_S=e^{-(V_D-V_S)/U_T}$, and (\ref{general}) becomes
\[
\eta\simeq\frac{1}{1-e^{-(V_D-V_S)/U_T}} .
\]
A few thermal voltages between drain and source suffice there. At higher current a drain voltage a few $U_T$ above $v_PU_T$ is enough, since (\ref{law}) then makes $q_D\ll1$. Deep in strong inversion $V_D=v_PU_T$ already suffices, because (\ref{law}) gives $q_D=0.43$ there while $IC\gg1$.

\section*{(e) Limits and meaning}

\textbf{Question.} Expand (\ref{result}) for small and large $IC$, invert it, and interpret it in terms of drift and diffusion.

\textbf{Solution.} For $IC\ll1$, $\sqrt{1+4IC}\simeq1+2IC$, so
\[
\eta\simeq\frac{2}{2+2IC}\simeq1-IC .
\]
The current is carried by diffusion and depends exponentially on $V_S$. For $IC\gg1$, $\sqrt{1+4IC}\simeq2\sqrt{IC}$, so
\[
\eta\simeq\frac{2}{1+2\sqrt{IC}}\simeq\frac{1}{\sqrt{IC}}\left(1-\frac{1}{2\sqrt{IC}}\right).
\]
The leading term is the drift law, in which $I\propto q_S^2$. The first correction, relative to this leading term, falls only as $1/\sqrt{IC}$.

To find the current that yields a wanted efficiency, use $q_S=1/\eta-1$:
\[
IC=q_S(1+q_S)=\frac{1-\eta}{\eta^2}.
\]
Half the weak-inversion efficiency is thus reached at $IC=2$.

In (\ref{spec}) the diffusion part of the scaled current is $-dq/d\xi$. Its average over the channel is $q_S-q_D$, which is $q_S$ in saturation. Divided by the total $IC=q_S(1+q_S)$ this is $1/(1+q_S)=\eta$. In this model the saturated efficiency, in units of $1/U_T$, equals the length-averaged share of the current carried by diffusion.

\section*{(f) From source to gate}

\textbf{Question.} Estimate the gate transconductance $g_m=\partial I/\partial V_G$ in saturation.

\textbf{Solution.} Insert $\psi=\psi_P-2U_Tq$, which is (\ref{lin}) in scaled form, into the logarithm of (\ref{qf}):
\[
\ln\frac{2nCU_T\,q}{N_0}=\frac{\psi_P}{U_T}-2q-v .
\]
Comparison with (\ref{law}) gives $v_P=\psi_P/U_T-\ln(2nCU_T/N_0)$. Differentiating the definition of $\psi_P$ gives $dG=n\,d\psi_P$. If the slow variation of $n$ and $N_0$ with gate voltage is neglected, then $dv_P=dV_G/(nU_T)$. By (\ref{law}), raising $v_P$ acts on $q_S$ like lowering $v_S$ by the same amount, so
\begin{equation}
g_m\simeq\frac{g_{ms}}{n},\qquad \frac{g_m}{I}\simeq\frac{\eta}{nU_T}.
\label{gate}
\end{equation}

\section*{(g) A device in moderate inversion}

\textbf{Question.} A silicon transistor has $W=L=10$ $\mu$m, a 4.0 nm oxide, $N_A=3\times10^{17}$ cm$^{-3}$ and $\mu=350$ cm$^2$/Vs. At 300 K, with $V_S=0$ and $V_D=1.8$ V, it carries 1.00 $\mu$A. Find its efficiency, and compare it with a calculation that does not linearize the charge.

\textbf{Solution.} The data give $U_T=0.02585$ V, $C=0.8633$ $\mu$F/cm$^2$ and $\gamma=0.3655$ V$^{1/2}$. The gate drive that produces the stated current is $G=1.3729$ V, found from the reference calculation described below. The corresponding pinch-off potential is $\psi_P=1.0102$ V. Equation (\ref{n}) gives
\[
n=1+\frac{0.3655}{2\sqrt{1.0102-0.0259}}=1.184 .
\]
With $W/L=1$, the specific current is
\[
I_{\rm spec}=2(1.184)(350)(0.8633\times10^{-6})(0.02585)^2\ {\rm A}
=0.478\ \mu{\rm A},
\]
so $IC=1.00/0.4783=2.09$. Then
\[
q_S=\frac{\sqrt{1+4(2.091)}-1}{2}=1.03,\qquad
\eta=\frac{1}{1+1.03}=0.493 .
\]
Dividing by $U_T$ gives $g_{ms}/I=19.1$ V$^{-1}$, or $g_{ms}=19.1$ $\mu$S. About half the current is carried by diffusion on average along the channel. Neither limit alone serves here: diffusion alone would give $\eta=1$ and drift alone $0.69$.

The drain is deep in saturation. From (\ref{law}), $v_P=2(1.03)+\ln1.03=2.09$, while $v_D=1.8/0.02585=69.6$. The model's drain charge is thus of order $e^{-67.5}$.

The reference is the Pao--Sah current. It uses (\ref{integral}), but takes $N(V)$ from the nonlinear Poisson equation, with the electrons spread in depth. Mobility is still constant and the electrons still obey Boltzmann statistics. The efficiency follows by numerical differentiation with respect to $V_S$. For the same device at different gate drives:
\begin{center}
\begin{tabular}{rrrr}
$I$ ($\mu$A) & $IC$ & $\eta$, Pao--Sah & $\eta$, formula\\
\hline
0.005 & 0.0103 & 0.9898 & 0.9899\\
0.050 & 0.1035 & 0.9126 & 0.9136\\
0.500 & 1.043 & 0.6088 & 0.6109\\
1.000 & 2.091 & 0.4908 & 0.4926\\
5.000 & 10.54 & 0.2636 & 0.2642\\
50.000 & 107.8 & 0.0922 & 0.0918
\end{tabular}
\end{center}
Relative to the reference, the formula is 0.36\% high at 1 $\mu$A and 0.48\% low at 50 $\mu$A, the largest departure in the table. Linearization and the thin-sheet assumption both contribute, with opposite signs, so they partly cancel: linearization lowers $\eta$ by about 0.1\% at 1 $\mu$A and 0.9\% at 50 $\mu$A, while the thin sheet raises it by about 0.4 to 0.5\%. The table tests these two steps and does not measure the accuracy for real silicon. In the last row the electrons are degenerate, since the Boltzmann density at the surface is about 2.4 times the effective density of states of the conduction band. With Fermi--Dirac statistics the reference there falls to 0.0915, below the formula, and with confinement as well to about 0.089, so that the formula is about 3\% high.

For the gate, (\ref{gate}) gives $g_m/I=19.06/1.184=16.1$ V$^{-1}$, against 15.8 V$^{-1}$ from the reference. This 2\% excess is larger than that of the source efficiency, and (\ref{gate}) does contain the additional neglect of changes in $n$ and $N_0$.

\section*{(h) Where the result fails}

\textbf{Question.} How does a limited carrier velocity change (\ref{result})? How large are the other neglected effects in this device?

\textbf{Solution.} If electrons cannot move faster than $v_{\rm sat}$, the drain charge cannot vanish. As a simple estimate, keep $\mu$ constant along the channel and let the electrons reach $v_{\rm sat}$ at its end, so that $I=WN_Dv_{\rm sat}$. Dividing by $I_{\rm spec}$ gives
\[
q_D=a\,IC,\qquad a=\frac{\mu U_T}{v_{\rm sat}L}.
\]
Equation (\ref{ends}) becomes $q_S^2+q_S=IC+q_D+q_D^2$. Differentiate it, and use $(2q_S+1)\,dq_S=-q_S\,dv_S$ on the left:
\[
-q_S\,dv_S=\left[1+a(1+2q_D)\right]dIC,\qquad
\eta=\frac{q_S}{IC\,[1+a(1+2a\,IC)]}.
\]
For $a\to0$ this returns $\eta=q_S/IC$. At very large current $q_S\simeq q_D=a\,IC$ and the bracket tends to $2a^2IC$, so $\eta\simeq1/(2a\,IC)$, a steeper fall than $1/\sqrt{IC}$. The two asymptotes cross at $IC=1/(4a^2)$.

With the rough value $v_{\rm sat}=10^7$ cm/s, the example has $a=350(0.02585)/(10^7\times10^{-3})=9.0\times10^{-4}$. The crossing lies near $IC=3\times10^5$, and the current lost at 1 $\mu$A is 0.09\%. In a channel 100 times shorter, with the other parameters held fixed, $a$ is 100 times larger and the crossing drops to about $IC=30$. Velocity saturation alone then makes (\ref{result}) overestimate the efficiency well within strong inversion. This shows how the effect scales and is not a model of a real 100 nm transistor: at the same doping and drain voltage, the drain depletion region would take up most or all of the channel.

The parameters are rough typical values for a long transistor in a 180 nm bulk silicon process, and none is meant to be far from that regime. Of the neglected effects estimated here at this bias, the largest concern the electron layer. Confinement raises the lowest subband to about 0.08 eV, and the level climbs further as $N$ grows. Part of the applied voltage is spent on that climb, which lowers $\eta$ by roughly 3\% at fixed current. This estimate leaves out the feedback on the depletion charge. Partial degeneracy, treated with one subband, lowers $\eta$ by a further 0.7\%. This is an upper estimate, because at 300 K the lowest subband holds only about 60\% of the electrons. With all subbands filled self-consistently, degeneracy costs about 0.25\%, and confinement and degeneracy together lower $\eta$ by about 2.8\%. If the mobility falls as the 0.3 power of the vertical field, a rough law, it is 1.7\% lower at the source than at pinch-off. For a given charge profile this reduces $\eta$ by at most that amount.

The other effects estimated here change $\eta$ by 0.3\% or less. Depletion of a polysilicon gate, which lowers the effective gate capacitance, is not included. The drain depletion region shortens the channel by roughly 90 nm, which raises $\eta$ by 0.3\% at fixed current. A source resistance of 50 $\Omega$ removes about $g_{ms}R=0.1\%$ of the transconductance at fixed current. The oxide field is 1.0 MV/cm over the source end of the channel. Where an n-type polysilicon gate overlaps the drain, it can reach about 3.6 MV/cm. Both values are below the breakdown field of roughly 10 MV/cm. The estimated tunnelling current between channel and gate, of order $10^{-19}$ A, is negligible beside 1 $\mu$A.

Temperature matters more than any of these. Suppose the device runs at 358 K with the same current, $n$ is held fixed and the mobility varies as $T^{-3/2}$. Then $I_{\rm spec}\propto\mu T^2\propto T^{1/2}$, and $IC$ falls to 1.91. This raises $\eta$ slightly, but $U_T$ grows in proportion to $T$, and $g_{ms}/I$ drops from 19.1 to 16.4 V$^{-1}$, a loss of 14\%. An efficiency quoted in V$^{-1}$ therefore needs its temperature stated.

\section*{Computed results}
\begin{verbatim}
Temperature: 300 K; thermal voltage: 0.02585 V
Width and length: 10 um; oxide: 4.0 nm
Doping: 3.0e+17 cm^-3; intrinsic: 1.0e+10 cm^-3
Mobility: 350 cm2/Vs; drain voltage: 1.8 V
Oxide capacitance: 0.8633 uF/cm2
Body factor gamma: 0.3655 V^0.5
Linearized model, largest relative error: 1.6e-07
Pao-Sah comparison: I (uA), IC, reference, formula, deviation (%)
     0.005     0.0103   0.9898   0.9899    0.01
     0.050     0.1035   0.9126   0.9136    0.11
     0.500     1.0426   0.6088   0.6109    0.34
     1.000     2.0909   0.4908   0.4926    0.36
     5.000    10.5448   0.2636   0.2642    0.22
    50.000   107.7561   0.0922   0.0918   -0.48
Example current: 1.00 uA
Gate drive from flat band (Pao-Sah): 1.3729 V
Pinch-off surface potential: 1.0102 V
Slope factor n: 1.1842
Specific current: 0.4783 uA
Inversion coefficient IC: 2.0909
Scaled source charge q_S: 1.0300
Source efficiency, formula: 0.4926 per U_T = 19.06 1/V
Source efficiency, Pao-Sah: 0.4908 per U_T
Source transconductance, formula: 19.06 uS
Diffusion-only and drift-only laws: 1 and 0.6916 per U_T
Gate efficiency, formula: 16.09 1/V
Gate efficiency, Pao-Sah: 15.78 1/V
Source inversion charge: 0.0544 uC/cm2
Saturation velocity, rough input: 1e+07 cm/s
Current lost to finite drain velocity: 0.091 %
Channel shortening, depletion estimate: 86.8 nm
Efficiency shift from shortening: +0.29 %
Effective vertical field at source: 0.320 MV/cm
Mobility field exponent, rough input: 0.3
Source mobility relative to pinch-off: -1.73 %
Lowest subband energy: 0.0817 eV
Mean electron depth: 1.70 nm
Efficiency shift from subband rise: -2.70 %
Sheet density over 2D thermal density: 0.0828
Efficiency shift from degeneracy: -0.68 %
Source resistance, rough input: 50 ohm
Transconductance lost to it: 0.095 %
Oxide field: 1.040 MV/cm
Oxide barrier, rough input: 3.1 eV
Gate tunnelling current, WKB estimate: 1.3e-19 A
At 358 K and the same current, IC: 1.9140
Source efficiency at 358 K: 16.45 1/V
\end{verbatim}
